\section*{Why a Small Capped Oxide Cluster Can Misrepresent Precursor Adsorption}

\section*{Question}

A precursor adsorbs on an oxide, and the surface is replaced by a small cluster whose cut bonds are capped. The chemical bonds near the adsorption site are the same in both. Why can the adsorption energy still differ, and how much of the difference comes from the missing electrostatic field, from artificial relaxation of the edge, and from absent long-range dispersion?

\section*{What is being compared}

Let $E_{\rm ads}$ be the energy of the combined system minus those of the empty oxide and the free molecule, so that binding is negative. Define
\begin{equation}
\Delta=E_{\rm ads}^{\rm surface}-E_{\rm ads}^{\rm cluster}.
\end{equation}
A negative $\Delta$ means that the cluster underbinds. Start from the cluster, restore the elastic surroundings, then the field, then the distant atoms. The successive differences telescope to $\Delta$. Each depends on what was restored before it, but that dependence is of second order in the changes. To leading order, therefore,
\begin{equation}
\Delta\simeq\Delta_{\rm field}+\Delta_{\rm relax}+\Delta_{\rm disp}.
\end{equation}
This assumes molecular adsorption at low coverage and a short-range interaction common to both models. The oxide is described by fixed effective charges, harmonic springs and pairwise dispersion.

\section*{The missing field}

Consider a silica-like network in which each Si has four tetrahedral legs with unit vectors $\mathbf l_i$, and a bridging oxygen lies halfway along each Si--Si line of length $d$. Give half of each bridging oxygen to each neighbour. A group then has charge $q$ at its centre and $-q/4$ at each $\mathbf l_i d/2$. It is neutral, and since
\begin{equation}
\sum_{i=1}^4\mathbf l_i=0,\qquad \sum_{i=1}^4 l_{i\alpha}l_{i\beta}=\tfrac43\delta_{\alpha\beta},
\end{equation}
it has no dipole and no traceless quadrupole. A surface silanol, taken upright, adds charge $-q_H$ at its oxygen and $+q_H$ at its hydrogen, a distance $b$ further out. Its extra dipole, directed from minus to plus, is $p=q_Hb$.

With one silanol per area $A$, the surface carries a dipole density $P=p/A$. Let $k=e^2/4\pi\varepsilon_0$, with charges in units of $e$. On the axis of a disc of radius $R$ covered by such dipoles,
\begin{align}
V(z)&=kPz\int_0^R\frac{2\pi s\,ds}{(s^2+z^2)^{3/2}}
=2\pi kP\left(1-\frac{z}{\sqrt{R^2+z^2}}\right),\\
F(z)&=-\frac{dV}{dz}=\frac{2\pi kPR^2}{(R^2+z^2)^{3/2}}.
\label{disc}
\end{align}
For $R\to\infty$ this field vanishes. An infinite surface keeps a laterally varying field, but Laplace's equation makes each component with in-plane wavevector $G$ decay as $e^{-Gz}$. The disc field falls only as $1/R$ and reaches far above the cluster. Much of the error is thus this smooth disc field, which the cluster adds to the near field of its silanols and an infinite surface lacks. Close to the surface it can oppose the near field and leave the cluster's total field too weak; farther out the cluster has a field where the surface has almost none.

The caps matter as well. Let a capped leg have extra dipole $p_c$ along its outward direction. Sum the leg vectors of all Si atoms in the cluster. The total is zero, and legs joining two cluster atoms cancel in pairs. If $n$ legs are real silanols along $\hat{\mathbf z}$, the cut legs must sum to $-n\hat{\mathbf z}$. The cluster dipole is therefore
\begin{equation}
\mathbf D=np\,\hat{\mathbf z}+p_c(-n\hat{\mathbf z})=n(p-p_c)\hat{\mathbf z}.
\end{equation}

The same geometry gives the near field. If $\Omega$ is the volume per Si, bonds of each of the four orientations have density $1/(2\Omega)$. A cut with outward normal $\hat{\mathbf n}$ crosses $d|\mathbf l_i\cdot\hat{\mathbf n}|/(2\Omega)$ of them per area, so its cap dipole density is
\begin{equation}
\frac{p_cd}{2\Omega}\sum_i\mathbf l_i(\mathbf l_i\cdot\hat{\mathbf n})
=\frac{2p_cd}{3\Omega}\hat{\mathbf n}=\frac{p_c}{A}\hat{\mathbf n}.
\end{equation}
The last step uses $\Omega=2Ad/3$: two Si atoms occupy an area $A$ and a layer period $4d/3$. Averaged over atomic detail, caps with $p_c=p$ and the silanols form a closed uniform double layer, which has no field outside. The caps thus contribute $-(p_c/p)F$ at the adsorption point, and the missing field, surface minus cluster, is
\begin{equation}
F_{\rm miss}\simeq-\left(1-\frac{p_c}{p}\right)F .
\label{miss}
\end{equation}
This holds when the cluster is large compared with $d$. Silanol-like caps remove the leading error; caps with a small dipole leave most of it. There is a consequence for embedding. If outer charges are added to a cluster with matched caps but the cap dipoles are kept, the cancellation is destroyed. The cap contribution must be removed too.

How does this field change the energy? Expand the missing potential about the molecule:
\begin{equation}
V_{\rm miss}=V_0-\mathbf F\cdot\mathbf r-\tfrac12\sum_{ij}r_ir_j\partial_iF_j+\cdots .
\end{equation}
The constant does not act on a neutral molecule. Let $\boldsymbol\mu$ and $M_{ij}$ be the dipole and second moments of its charge, already polarized by the cluster. When the missing field is scaled by $\lambda$, the dipole along it becomes $\mu_F+\alpha\lambda F$, and the energy changes at the rate $-F(\mu_F+\alpha\lambda F)$. Integration from $\lambda=0$ to 1, with the gradient term kept to first order, gives
\begin{equation}
\Delta_{\rm field}=-\boldsymbol\mu\cdot\mathbf F_{\rm miss}
-\tfrac12\sum_{ij}M_{ij}\partial_iF_j-\tfrac12\alpha F_{\rm miss}^2 .
\label{field}
\end{equation}
The first term changes sign when the dipole is reversed, so the cluster can rank adsorption geometries wrongly. The expansion fails if missing charges come close to the molecule's electrons.

\section*{The artificial edge}

Suppose the precursor bridges two surface sites and pulls them together with force $t$. Let $\mathbf u$ collect the displacements of the framework, $K$ its stiffness matrix, and $\mathbf b\cdot\mathbf u$ the change of the pair distance. Caps may also strain the neighbouring bonds, which gives forces $\mathbf g$ even without a precursor. Then
\begin{equation}
E(\mathbf u)=\tfrac12\mathbf u^TK\mathbf u-\mathbf g^T\mathbf u+t\,\mathbf b^T\mathbf u .
\end{equation}
The minimum lies at $K\mathbf u=\mathbf g-t\mathbf b$. Subtracting the minimum for $t=0$ leaves
\begin{align}
E_{\rm relax}&=-\tfrac12(\mathbf g-t\mathbf b)^TK^{-1}(\mathbf g-t\mathbf b)
+\tfrac12\mathbf g^TK^{-1}\mathbf g\nonumber\\
&=t\,\Delta L-\tfrac12t^2c,
\end{align}
with $\Delta L=\mathbf b^TK^{-1}\mathbf g$ and $c=\mathbf b^TK^{-1}\mathbf b$. Here $\Delta L$ is the change of pair distance made by the caps and $c$ is the pair compliance. For a free cluster $K^{-1}$ excludes rigid motions, on which these balanced forces do no work. The surface has no caps, so
\begin{equation}
\Delta_{\rm relax}=\tfrac12t^2(c_{\rm free}-c_{\rm surface})-t\,\Delta L .
\label{relax}
\end{equation}

The sign of the first part follows from a variational argument. The quantity $-t^2c/2$ is the minimum of spring energy plus load. Deleting the outer springs removes non-negative terms and can only lower this minimum; holding the outer atoms fixed restricts the displacements and can only raise it. Hence
\begin{equation}
c_{\rm clamped}\le c_{\rm surface}\le c_{\rm free}.
\end{equation}
Free edges exaggerate relaxation, and frozen edges suppress it. The strain of a balanced force pair falls as $r^{-3}$ at large distance, and its energy density as $r^{-6}$. The energy outside radius $R$ therefore falls as $\int_R^\infty r^{-6}r^2dr\propto R^{-3}$, and the elastic error should do the same. The cap-strain term $-t\Delta L$ can have either sign.

\section*{The absent atoms}

Let an adsorbate at height $h$ attract each oxygen by $-C_6/r^6$, and let the oxide have oxygen density $\nu$. A sphere of radius $r>h$ about the adsorbate has area $2\pi r^2(1-h/r)$ inside the oxide. The contribution from beyond radius $R$ is
\begin{equation}
\begin{aligned}
\Delta_{\rm disp}&=-2\pi\nu C_6\int_R^\infty\frac{1-h/r}{r^4}\,dr\\
&=-2\pi\nu C_6\left(\frac1{3R^3}-\frac h{4R^4}\right).
\end{aligned}
\end{equation}
For $R=h$ this is the full half-space value $-\pi\nu C_6/(6h^3)$. The missing fraction is
\begin{equation}
4(h/R)^3-3(h/R)^4 ,
\end{equation}
which is 31\% for $R=2h$ and 11\% for $R=3h$. Within this attractive pair model the cluster underbinds. Two defects must be kept apart here: an electronic-structure method may lack dispersion, and a model may lack atoms. A dispersion correction evaluated on the cluster repairs the first, not the second.

\section*{Numbers for hydrogen fluoride on silica}

Take an idealized hydroxylated SiO$_2$ surface with $d=0.310$ nm and 4.50 upright silanols per nm$^2$. Hydrogen fluoride, a small polar surface reactant, sits midway between two silanols, 0.20 nm above the plane of their oxygens, with its H tilted down by $30^\circ$. This geometry is chosen for illustration and held fixed in the field and dispersion terms; it is not an energy minimum. In the same point-charge model the molecule would rather turn its H further down, and with the H pointing straight down the field error more than doubles, to about $-130$ meV. The molecule is treated by restricted Hartree--Fock in the aug-cc-pVDZ basis, surrounded by point charges. Electron correlation, exchange with the surface and charge transfer are left out. The oxide parameters are round model values.

The silanol dipole is $0.4\times0.096=0.0384\,e$\,nm. A hydride cap, with H directly on Si, has $p_c=0.0035\,e$\,nm, so equation (\ref{miss}) predicts that 91\% of the disc field remains. The smallest cluster is a cage of 10 Si with three silanols. Its disc has $R^2=3A/\pi=0.212$ nm$^2$, and the molecule is 0.152 nm above the middle of the silanol dipoles:
\begin{equation}
F_{\rm miss}\simeq-\frac{2\pi(1.440)(0.0349)}{0.222}
\frac{0.212}{(0.212+0.023)^{3/2}}=-2.6\ {\rm V/nm}.
\end{equation}
The atomistic sum gives $-2.76$ V/nm. The full surface field at this point is $-2.85$ V/nm, so the hydride-capped cage has almost no vertical field there. The cage is not large compared with $d$, so this closeness is partly luck: for silanol caps the same formula gives zero, and the atomistic sum $-0.58$ V/nm. The table lists this vertical field for silanol and hydride caps, the compliances in $10^{-3}$ nm$^2$/eV, and the missing dispersion in meV, with half of each cut bridging oxygen counted as present.

\begin{center}
\begin{tabular}{rrrrrr}
Si & $F_{\rm OH}$ & $F_{\rm H}$ & $c_{\rm free}$ & $c_{\rm clamped}$ & $\Delta_{\rm disp}$\\
10 & $-0.58$ & $-2.76$ & 31.0 & 5.6 & $-4.0$\\
36 & $-0.17$ & $-1.65$ & 16.3 & 9.4 & $-0.9$\\
109 & $-0.08$ & $-1.13$ & 12.6 & 10.3 & $-0.3$\\
256 & $-0.04$ & $-0.84$ & 11.5 & 10.6 & $-0.1$
\end{tabular}
\end{center}

From 10 to 256 Si the hydride-cap field falls by a factor of 3.3, while the missing dispersion falls by about 29. Enlarging the cluster is therefore a slow cure for the field. A block of 5 nm radius, solved with free and with clamped edge, fixes the surface compliance at $10.8\times10^{-3}$ nm$^2$/eV. The excess of $c_{\rm free}$ over it, multiplied by the number of Si atoms, is 0.20, 0.20, 0.19 and 0.18 nm$^2$/eV along the table, close to the predicted $R^{-3}$ law.

For the 10-Si cage with hydride caps, the molecular dipole has vertical component $-0.0201\,e$\,nm. The missing field has no component along the pair, and the remaining component of the dipole is negligible. The dipole term is
\begin{equation}
-(-0.0201)(-2.76)\ {\rm eV}=-55\ {\rm meV}.
\end{equation}
The gradient and induced terms add $-0.4$ and $-1.7$ meV. Equation (\ref{field}) gives $-57.5$ meV; the direct difference of two quantum calculations, with surface and with cluster charges, gives $-57.6$ meV. The larger aug-cc-pVTZ basis leaves this value unchanged, but second-order correlation (MP2) reduces it to about $-54$ meV, so the field term and the totals below carry a method error of about 3 meV. Tilting the H upward instead, with position, field and dipole magnitude unchanged, would reverse the dipole term. The cluster therefore misjudges the energy difference between the two tilts by about 111 meV.

For the relaxation, take an illustrative pull of $1.5$ eV/nm, as from a precursor that binds to both sites, and a cap misfit that lengthens the pair distance by 0.00245 nm:
\begin{align}
\tfrac12(1.5)^2(0.0310-0.0108)\ {\rm eV}&=22.7\ {\rm meV},\\
-1.5\times0.00245\ {\rm eV}&=-3.7\ {\rm meV}.
\end{align}
Their sum is 19.0 meV. Had the edge been clamped and the cap strain absent, the first term would have been $-5.8$ meV.

The dispersion term uses $C_6=10^{-5}$ eV\,nm$^6$ per oxygen and is $-4.0$ meV. For a bulky precursor with twenty times this coefficient, centred 0.45 nm above the oxygens, the same cage misses $-26$ meV. Hydride caps in fact remove the half-counted oxygens entirely, which changes these values to $-4.9$ and $-29$ meV; the total below shifts by less than 1 meV. The order of importance thus depends on the precursor.

With this illustrative pull, the sum is
\begin{equation}
\Delta=-57.6+19.0-4.0=-43\ {\rm meV}=-0.0016\ {\rm hartree}.
\end{equation}
The cluster underbinds the molecule in this geometry. To see what such an error means, recall that at low coverage the occupied fraction is proportional to the adsorption constant. If an adsorbed state had this energy difference, and equal entropy factors in both models, then at 500 K, where $k_BT=43$ meV, its surface constant would be $e^{42.5/43.1}=2.7$ times that of the cluster.

Now change only the caps to silanols. With the dipole, relaxation and dispersion held fixed, the dipole term becomes $-(-0.0201)(-0.58)$ eV, or $-12$ meV, and the total is about $+3$ meV; the direct quantum difference, $-12.8$ meV, makes it about $+2$ meV. That is smaller than some neglected effects. With the assumed pull, the small cluster then gives nearly the right energy because its errors cancel, which says nothing about another orientation or precursor.

\section*{How far the numbers carry over}

The silanol density is near that of a fully hydroxylated silica surface, roughly 5 per nm$^2$, and the model's bulk modulus of 37 GPa is in the range of silica glass. Its shear modulus is not: it averages about 9 GPa, against about 31 GPa for the glass. Since the distance between two surface sites depends strongly on shear, the compliances and the edge term of 22.7 meV are probably too large for silica, even with the assumed pull. Upright silanols are a strong idealization: real Si--O--H groups are bent. If each O--H bond leans by $65^\circ$ from the Si--O line with random azimuth, the charges are unchanged, and only its mean vertical dipole is kept, the missing field for hydride caps drops from $-2.76$ to $-1.00$ V/nm. The dipole term becomes $-20$ meV, and the total, with the other main terms held fixed, about $-5$ meV. These are estimates for the mean dipole only: the in-plane dipoles of the individual silanols, left out here, typically shift the dipole term at a given site by about 20 meV either way, and at some sites by 30 meV or more. The straight Si--O--Si bridges are a further idealization. If the bridges that the cluster lacks, the cut ones included, are bent to $145^\circ$ in random directions, with the charges unchanged, their sideways dipoles typically shift the dipole term by about 40 meV either way; those lying wholly outside give about 30 meV. The value $-43$ meV therefore belongs to the upright model with the assumed pull and is not a prediction for a real surface. Real silica is also disordered, loses silanols on heating, and can react with hydrogen fluoride, which this molecular model excludes.

The pull is an assumed force, not one derived from the quantum calculation. For hydrogen fluoride held in the geometry above, the electrostatic force, summed over each neutral surface group, instead pushes the two sites apart: with about 0.385 eV/nm if the molecule is reduced to two point charges, and with about 0.56 eV/nm for its Hartree--Fock charge density. Equation (\ref{relax}) then gives about 2.4 or 4.5 meV in place of 19 meV, and the total becomes about $-59$ or $-57$ meV. These forces are not a balanced pair: both groups are also pushed the same way along the pair, and equation (\ref{relax}) counts only the difference of the two forces. If the bridge itself has stiffness $\kappa$, minimizing $\ell^2/(2c)+\kappa\ell^2/2+t\ell$ over the pair displacement $\ell$ replaces $c$ by $c/(1+\kappa c)$. For $\kappa=20$ eV/nm$^2$ the free-edge term falls from 22.7 to 11.5 meV. The springs are harmonic in their length, but finite displacements still lower the cage's relaxation energy by a further 2.8 meV. In a 109-Si cluster without cap strain the change is at most 0.4 meV, so most of it would remain in $\Delta$.

With an assumed polarizability volume of $1.4\times10^{-3}$ nm$^3$ per oxygen, polarization of the outside oxygens by the molecular dipole contributes $-1.2$ meV if half of each cut oxygen is counted as outside and $-1.5$ meV if all of it is. The gradient of the missing field also exerts a force on the molecule. If all of its component along the pair were added to the pull, the cage's relaxation energy would change by about 3.5 meV; this is only a scale for the neglected coupling of field and relaxation, because a force along the pair that acts equally on both sites does not change their distance in this symmetric geometry. At one molecule per four silanols, all aligned, the dipole interaction with neighbours is $-1.5$ meV per molecule for the dipole found in the cluster, and about $-1.2$ meV for the dipole polarized by the full surface field. It is absent from a cluster carrying a single adsorbate, and must be added when coverage is studied.

The three errors call for different repairs: outer charges with the cap dipoles removed, or, for the mean field only, caps matched to the surface groups; an elastic environment between free and frozen; and a dispersion sum over the absent atoms. The numerical output below gives the main values behind this budget.

\section*{Table of computed values}
\begin{verbatim}
Si-Si distance 0.3100 nm; silanol spacing 0.5063 nm
silanol density 4.50 per nm2
charges Si 2.0, bridge O -1.0, silanol H 0.4 e
silanol O charge -0.9 e; hydride cap -0.5 e
O-H length 0.096 nm; Si-H cap length 0.148 nm
dipole: silanol 0.0384, hydride cap 0.0035 e nm
springs 300, 25 eV/nm2; bulk modulus 37 GPa
pull 1.5 eV/nm; cap misfit 0.002 nm
C6 per O: HF 1.0e-05, bulky 2.0e-04 eV nm6
HF height above silanol O 0.20 nm; H tilted down 30 deg
surface field, direct x y z: [-0.     0.037 -2.851] V/nm
surface field, Fourier x y z: [ 0.     0.037 -2.852] V/nm
Clusters: nSi, nOH, missing Fz with OH caps, H caps, disc law (V/nm)
  10 3 -0.575 -2.761 -2.645
  36 10 -0.173 -1.649 -1.612
  109 22 -0.076 -1.132 -1.116
  256 40 -0.043 -0.844 -0.836
Clusters: nSi, free and clamped compliance (nm2/eV), missing disp (meV)
  10 0.030983 0.005594 -4.024
  36 0.016328 0.009437 -0.867
  109 0.012563 0.010279 -0.305
  256 0.011501 0.010572 -0.137
5 nm block: free 0.010812, clamped 0.010769 nm2/eV
free/clamped excess: 1.7 nm 8.79, block 0.39 percent
surface compliance 0.010790 nm2/eV
dispersion atom sum / continuum law, mean 1.006
Smallest cluster, H caps; energies are surface minus cluster
missing field x y z: [ 0.    -0.57  -2.761] V/nm
missing field size 28.2 MV/cm
HF dipole in cluster x y z: [ 0.0346  0.0002 -0.0201] e nm
HF polarizability along field 4.19 bohr3
dipole term -55.38 meV
field-gradient term -0.36 meV
induced term -1.71 meV
field sum: formula -57.46, SCF -57.56 meV
flip of HF along field changes error by 225.8 meV
cap-induced pair length change 0.00245 nm
relaxation: free edge 22.72, cap strain -3.67 meV
free-edge uncertainty from block bounds 0.024 meV
relaxation sum 19.04 meV
dispersion -4.02 meV; bulky, 0.45 nm high -26.26 meV
total -42.54 meV = -0.001563 hartree
kT at 500 K 43.09 meV; surface/cluster constant 2.684
Neglected or idealized effects
bent silanols (65 deg): missing Fz -0.997 V/nm
anharmonic cluster relaxation -2.82 meV
free-edge term with 20 eV/nm2 bridge 11.54 meV
outside oxygen polarization -1.19 meV
field-relaxation coupling size 3.61 meV
HF neighbours, one per 4 silanols -1.48 meV
\end{verbatim}
